# Graphene conductivity from screened charged impurities and its puddle-limited minimum

## Setting and result

Graphene carriers have energies $\pm\hbar vk$ and degeneracy $g=4$ (spin and valley). At density $n$ the Fermi wavenumber is $k_F=\sqrt{\pi n}$ and the density of states is $D=2k_F/(\pi\hbar v)$. The sheet lies between two half-spaces with mean dielectric constant $\kappa$, and the coupling is
$$\alpha=\frac{e^2}{4\pi\varepsilon_0\kappa\hbar v}.$$
Impurities of charge $\pm e$, both signs equally frequent, sit at independent random positions with areal density $n_{\rm imp}$, at distance $d$ from the sheet.

**Theorem.** Assume low temperature, static random-phase (RPA) screening, scattering in the Born approximation and the Boltzmann equation.

(a) If $k_Fd\to0$ and $n$ is well above the puddle density $n^*$ of part (b), then
$$\sigma=\frac{e^2}{h}\,C\,\frac{n}{n_{\rm imp}},\qquad C=\frac{1}{2\alpha^2I(2\alpha)},\qquad I(x)=\int_0^1\frac{s^2\sqrt{1-s^2}}{(s+x)^2}ds .$$

(b) At neutrality, let the local density follow the potential (Thomas–Fermi), and let screening be that of a uniform sheet whose density is the mean absolute density $n^*=\langle|n|\rangle$. Then $n^*$ is the unique root of
$$\frac{n^*}{n_{\rm imp}}=2\alpha^2C_0(\alpha,a),\qquad a=4d\sqrt{\pi n^*},$$
with $C_0$ given below, once the polarizability above $2k_F$ is replaced by its undoped value.

(c) If the sheet is locally ohmic with $\sigma(\mathbf r)=(e^2/h)C|n(\mathbf r)|/n_{\rm imp}$, its minimum conductivity obeys
$$\sigma_{\min}\le\frac{e^2}{h}\,C\,\frac{n^*}{n_{\rm imp}} .$$

The right side of (c) serves below as an estimate of $\sigma_{\min}$. That is a further assumption, since an upper bound does not show how close the true value lies. On SiO$_2$, $C\approx20$. This number depends on $\kappa$ and $v$, and the minimum depends also on $n_{\rm imp}$ and $d$.

## Lemma 1: static polarizability

A potential energy $U_q$ changes the density by $-\Pi(q)U_q$. For $q\le2k_F$, $\Pi(q)=D$.

*Proof.* With $\mathbf k'=\mathbf k+\mathbf q$, $c$ the cosine of the angle between $\mathbf k$ and $\mathbf k'$, and band indices $s,s'=\pm$, perturbation theory gives
$$\Pi=-g\int\!\frac{d^2k}{(2\pi)^2}\sum_{ss'}\frac{1+ss'c}{2}\,\frac{f_s(k)-f_{s'}(k')}{\hbar v(sk-s'k')} .$$

*Undoped part.* The two interband terms are equal in form and add to
$$\Pi_0=\frac{g}{4\pi^2\hbar v}\int d^2k\,\frac{1-c}{k+k'} .$$
Use elliptic coordinates $k=\frac q2(\cosh\mu+\cos\nu)$, $k'=\frac q2(\cosh\mu-\cos\nu)$, for which $d^2k=kk'\,d\mu\,d\nu$. From $q^2=k^2+k'^2-2kk'c$ follows $2kk'(1-c)=q^2-(k-k')^2=q^2\sin^2\nu$. Hence
$$\Pi_0=\frac{g}{4\pi^2\hbar v}\,\frac q2\int_0^\infty\!\frac{d\mu}{\cosh\mu}\int_0^{2\pi}\!\sin^2\nu\,d\nu=\frac{g}{4\pi^2\hbar v}\,\frac q2\,\frac\pi2\,\pi=\frac{q}{4\hbar v}.$$

*Doped part.* Each added electron with $k<k_F$ enters once as $\mathbf k$ and once as $\mathbf k'$, with equal weight, so
$$\Delta\Pi=\frac{2g}{4\pi^2\hbar v}\int_{k<k_F}\!\!d^2k\left[\frac{1+c}{2(k'-k)}-\frac{1-c}{2(k'+k)}\right],$$
as a principal value, since terms between two occupied states cancel in pairs. The bracket equals $(k+ck')/(k'^2-k^2)$. With $ck'=k+q\cos\varphi$ and $k'^2-k^2=q^2+2kq\cos\varphi$ it becomes
$$\frac{2k+q\cos\varphi}{q^2+2kq\cos\varphi}=\frac1{2k}-\frac{q^2-4k^2}{2k}\,\frac{1}{q^2+2kq\cos\varphi}.$$
The angular integral of the last fraction is $2\pi/(q\sqrt{q^2-4k^2})$ for $q>2k$. For $q<2k$ its principal value is zero: with $t=\tan(\varphi/2)$ it is proportional to $\int dt/(t_0^2-t^2)$, whose antiderivative $\ln|(t_0+t)/(t_0-t)|/2t_0$ vanishes at $t=\pm\infty$. Therefore
$$\Delta\Pi=\frac{2}{\pi\hbar v}\int_0^{k_F}\!dk\left[1-\Theta(q-2k)\sqrt{1-4k^2/q^2}\right].$$
For $q\le2k_F$ the root integrates to $\pi q/8$, so $\Delta\Pi=D-q/(4\hbar v)$, and the sum with $\Pi_0$ is $D$. ∎

For $q>2k_F$, with $x=2k_F/q$, the root integrates to $\frac q4(\arcsin x+x\sqrt{1-x^2})$ and
$$\frac{\Pi}{D}=1+\frac{\pi q}{8k_F}-\frac12\sqrt{1-x^2}-\frac{q}{4k_F}\arcsin x .$$
This tends to $\pi q/(8k_F)$, the undoped value. The integrand of $\Delta\Pi$ is non-negative, so at fixed $q$ the polarizability does not fall when $k_F$ rises.

## Lemma 2: screened impurity

The interaction has the transform $V_q=e^2/(2\varepsilon_0\kappa q)=2\pi\alpha\hbar v/q$; a charge at distance $d$ gives $V_qe^{-qd}$, up to its sign. The induced density $-\Pi U_q$ adds $-V_q\Pi U_q$. Solving $U_q=V_qe^{-qd}-V_q\Pi U_q$,
$$U_q=\frac{2\pi\alpha\hbar v\,e^{-qd}}{q+2\pi\alpha\hbar v\,\Pi(q)}=\frac{2\pi\alpha\hbar v\,e^{-qd}}{q+4\alpha k_F}\quad(q\le2k_F).$$
The screening wavenumber $4\alpha k_F$ is proportional to $k_F$. ∎

## Proof of (a)

*Conductivity from the transport time.* A field $E$ along $x$ exerts the force $-eE$ on electrons. To first order the Boltzmann equation gives $\delta f=e\tau Ev_x\,\partial f_0/\partial\varepsilon$. This varies as $\cos\varphi$ on the Fermi circle. The collision term contains $\cos(\varphi+\theta)-\cos\varphi$; the part odd in the scattering angle $\theta$ integrates to zero, which leaves $-(1-\cos\theta)\cos\varphi$. Hence $1/\tau$ carries the weight $1-\cos\theta$. The current $-e\sum v_x\delta f$, with $\langle v_x^2\rangle=v^2/2$, gives
$$\sigma=\tfrac12e^2Dv^2\tau=\frac{e^2vk_F\tau}{\pi\hbar}=\frac{2e^2}{h}k_Fv\tau .$$

*Transport rate.* The squared spinor overlap is $(1+\cos\theta)/2$, so backscattering is absent. Since $(1+\cos\theta)(1-\cos\theta)/2=\frac12\sin^2\theta$, the golden rule reads
$$\frac1\tau=\frac{2\pi}{\hbar}n_{\rm imp}\frac{k_F}{4\pi^2\hbar v}\int_0^{2\pi}\!d\theta\,|U_q|^2\,\frac{\sin^2\theta}{2},\qquad q=2k_Fs,\quad s=\sin\frac\theta2 .$$
For $d=0$, $|U_q|^2=\pi^2\alpha^2\hbar^2v^2/[k_F^2(s+2\alpha)^2]$. The prefactors combine to
$$\frac1\tau=\frac{\pi\alpha^2vn_{\rm imp}}{2k_F}\int_0^{2\pi}\!d\theta\,\frac{\tfrac12\sin^2\theta}{(s+2\alpha)^2}.$$
Now $\frac12\sin^2\theta=2s^2(1-s^2)$, and $\int_0^{2\pi}d\theta\to4\int_0^1ds/\sqrt{1-s^2}$. The angular integral is $8I(2\alpha)$, and
$$\frac1\tau=\frac{4\pi\alpha^2vn_{\rm imp}}{k_F}I(2\alpha).$$
Inserting this in $\sigma$ and using $k_F^2=\pi n$,
$$\sigma=\frac{2e^2}{h}\,\frac{k_F^2}{4\pi\alpha^2n_{\rm imp}I(2\alpha)}=\frac{e^2}{h}\,\frac{1}{2\alpha^2I(2\alpha)}\,\frac{n}{n_{\rm imp}}.\ ∎$$

The linearity is a scaling property. With $d=0$, $k_F$ is the sole wavenumber in the problem, and the transport cross-section, a length in two dimensions, must vary as $1/k_F$.

**Closed form.** Let $A(x)=\int_0^1\sqrt{1-s^2}\,ds/(s+x)$. Because $s^2/(s+x)^2=1-2x/(s+x)+x^2/(s+x)^2$, we have $I=\pi/4-2xA-x^2A'$. Write $1-s^2=(s+x)(x-s)+1-x^2$ to get
$$A=\frac{\pi x}{2}-1+(1-x^2)\int_0^{\pi/2}\frac{d\varphi}{x+\sin\varphi}.$$
For $x>1$ the last integral is $L/R$, with $R=\sqrt{x^2-1}$ and $L=\arccos(1/x)$. Indeed $t=\tan(\varphi/2)$ turns it into $\frac2R[\arctan\frac{x+1}{R}-\arctan\frac1R]$, where the arctangents are $(\pi-L)/2$ and $\pi/2-L$. So $A=\pi x/2-1-RL$. With $L'=1/(xR)$, $A'=\pi/2-xL/R-1/x$, and
$$I(x)=\frac\pi4+3x-\frac{3\pi x^2}{2}+\frac{x(3x^2-2)}{\sqrt{x^2-1}}\arccos\frac1x .$$

**Limits.** For weak coupling $I\to\pi/4$ and $C\to2/(\pi\alpha^2)$. For strong coupling $I(2\alpha)\to(\pi/16)/(4\alpha^2)$ and $C\to32/\pi\approx10$: screening then removes the coupling from the result. Since $1/C=2\int s^2\sqrt{1-s^2}\,[\alpha/(s+2\alpha)]^2ds$ grows with $\alpha$, $C$ falls steadily towards this limit within the model.

## Proof of (b)

*Variance.* The potential is a sum of independent contributions $\pm u(\mathbf r-\mathbf r_j)$ of zero mean, so variances add. By Parseval's theorem
$$\langle U^2\rangle=n_{\rm imp}\int d^2r\,u^2=n_{\rm imp}\int\frac{d^2q}{(2\pi)^2}|U_q|^2 .$$

*Density.* At neutrality the local Fermi energy measured from the Dirac point is $-U(\mathbf r)$. Since its square is $\pi(\hbar v)^2|n|$, averaging gives
$$n^*=\langle|n|\rangle=\frac{\langle U^2\rangle}{\pi(\hbar v)^2}.$$
Insert $|U_q|^2$, screened with $k_F^*=\sqrt{\pi n^*}$. The constants are $\frac{1}{\pi}\cdot\frac{1}{2\pi}\cdot4\pi^2\alpha^2=2\alpha^2$, so
$$\frac{n^*}{n_{\rm imp}}=2\alpha^2\int_0^\infty\frac{q\,e^{-2qd}\,dq}{[q+2\pi\alpha\hbar v\,\Pi(q)]^2}.$$

*Evaluation.* Above $2k_F^*$ take $\Pi\approx q/(4\hbar v)$, so the denominator is $q^2(1+\pi\alpha/2)^2$. With $q=2k_F^*x$, $b=2\alpha$ and $a=4k_F^*d$,
$$C_0=\int_0^1\frac{xe^{-ax}}{(x+b)^2}dx+\frac{4E_1(a)}{(2+\pi\alpha)^2},\qquad E_1(a)=\int_a^\infty\frac{e^{-t}}{t}dt .$$
Let $K=\int_0^1e^{-ax}dx/(x+b)=e^{ab}[E_1(ab)-E_1(ab+a)]$. Integration by parts gives $\int_0^1e^{-ax}dx/(x+b)^2=1/b-e^{-a}/(1+b)-aK$. Since $x=(x+b)-b$, the first integral is $K$ minus $b$ times this:
$$C_0=-1+\frac{2\alpha e^{-a}}{1+2\alpha}+(1+2\alpha a)e^{2\alpha a}\big[E_1(2\alpha a)-E_1(a+2\alpha a)\big]+\frac{4E_1(a)}{(2+\pi\alpha)^2}.$$

*One root.* At fixed $q$, raising $k_F^*$ leaves the approximate denominator constant while $q>2k_F^*$. At $q=2k_F^*$ it jumps up from $q^2(1+\pi\alpha/2)^2$ to $q^2(1+2\alpha)^2$, and then grows. So $C_0$ falls with $n^*$. It diverges as $n^*\to0$, while $n^*/n_{\rm imp}$ rises from zero. The two sides meet once. ∎

**Limits.** For $a\ll1$, $E_1(a)\to-\gamma-\ln a$, with $\gamma$ Euler's constant, and
$$C_0\to\ln\frac{1+2\alpha}{2\alpha}-\frac{1}{1+2\alpha}-\frac{4(\gamma+\ln a)}{(2+\pi\alpha)^2}.$$
The ratio $n^*/n_{\rm imp}$ then depends logarithmically on $n^*d^2$, so even at given $\alpha$ the estimated minimum varies with $n_{\rm imp}$ and $d$. For $a\gg1$ and $2\alpha a\gg1$, distant charges contribute $x\ll2\alpha$, so $C_0\to1/(4\alpha^2a^2)$. With $a^2=16\pi n^*d^2$ this gives $n^*=\sqrt{n_{\rm imp}/(32\pi d^2)}$, independent of the coupling.

## Proof of (c)

Let $\phi_0$ be the true potential between two electrodes and $\phi_0+\eta$ any other with the same electrode values. The dissipated power changes by $2\int\sigma\nabla\phi_0\cdot\nabla\eta+\int\sigma|\nabla\eta|^2$. Integrating by parts, the first term vanishes, because current is conserved, $\eta=0$ on the electrodes and no current crosses the side edges. So the true potential has the least power. A uniform field as trial gives $\sigma_{\rm eff}\le\langle\sigma\rangle$, and $\langle\sigma\rangle=(e^2/h)C\langle|n|\rangle/n_{\rm imp}$ is the stated bound. ∎

Equality would need the true field to be uniform. In the local model this fails badly at the lines between electron and hole puddles. There $\sigma\propto U^2\propto x^2$ at distance $x$ from the line, and the series resistance $\int dx/x^2$ diverges. With electrons and holes statistically equivalent, neither kind of puddle forms a conducting network across a large sheet, so the local model's own conductivity tends to zero there. Current across these lines is carried by transmission of Dirac waves, which the local model leaves out.

## Worked example: graphene on SiO$_2$

Take rough typical values $\kappa=(1+3.9)/2=2.45$, $v=1.1\times10^6$ m/s, $n_{\rm imp}=5\times10^{11}$ cm$^{-2}$, $d=1$ nm and $n=10^{12}$ cm$^{-2}$. Then $\alpha=0.812$, $I(2\alpha)=0.0379$, and
$$C=\frac{1}{2(0.812)^2(0.0379)}=20.0,\qquad\sigma=20.0\times2\,\frac{e^2}{h}=40\,\frac{e^2}{h}=1.55\ \text{mS}.$$
The mobility $\sigma/(ne)$ is $9.7\times10^3$ cm$^2$/Vs. With $v=1.0\times10^6$ m/s, $C$ would be 19.0. The mean free path $v\tau$ is 113 nm and $k_Fv\tau=20$, so the Boltzmann picture is reasonable at this density.

At neutrality a numerical root search gives $a=0.294$ and $C_0=0.261$:
$$\frac{n^*}{n_{\rm imp}}=2(0.812)^2(0.261)=0.344,\qquad n^*=1.7\times10^{11}\ \text{cm}^{-2}.$$
The estimate, and local bound, is $20.0\times0.344=6.9\,e^2/h$, or 0.27 mS. Using the full polarizability in the integral lowers $n^*$ by 3%. With $\kappa$ and $v$ fixed:

| $n_{\rm imp}$ (cm$^{-2}$) | $d$ (nm) | $n^*$ (cm$^{-2}$) | $Cn^*/n_{\rm imp}$ |
|---|---|---|---|
| $1\times10^{11}$ | 1.0 | $4.8\times10^{10}$ | 9.7 |
| $5\times10^{11}$ | 0.5 | $2.3\times10^{11}$ | 9.2 |
| $5\times10^{11}$ | 1.0 | $1.7\times10^{11}$ | 6.9 |
| $2\times10^{12}$ | 1.0 | $4.8\times10^{11}$ | 4.8 |
| $5\times10^{12}$ | 1.0 | $9.3\times10^{11}$ | 3.7 |

At $d=1$ nm, fifty times more impurities lower the estimate by a factor of 2.6. The table uses the $d\to0$ value of $C$. Keeping $d$ in transport raises the first row by 1.10 and the last by 1.53, which reduces the factor to 1.9.

## How far the approximations reach

**Finite distance.** Keeping $d=1$ nm in transport puts $e^{-4k_Fds}$ under the integral $I$. Numerical quadrature then multiplies $\sigma$ at $10^{12}$ cm$^{-2}$ by 1.56, and the local exponent $d\ln\sigma/d\ln n$ becomes 1.22. The linear law is thus the limit of near charges, not an accurate description of this example. At $n^*$ the factor is 1.20.

**Beyond Born.** The phase shifts of the linearly screened potential, found by numerical integration of the radial Dirac equation at $n=10^{12}$ cm$^{-2}$ and $d=1$ nm, give transport rates relative to Born of 0.74 for charges that repel the carriers and 1.42 for charges that attract them. An equal mixture averages to 1.08. In this model, charges of one sign would make electrons and holes differ in mobility by a factor of about 1.9. The screened potential reaches $1.7$ times the Fermi energy directly under the charge, where linear screening is no longer reliable, so these ratios indicate the size of the correction and are not predictions for real charges.

**The neutral sheet.** Here the assumptions are weakest. The length $U_{\rm rms}/|\nabla U|_{\rm rms}$, from the integrals over $q$, is 2.3 nm, and $k_F^*$ times it is 0.17. Local Thomas–Fermi theory needs this product to be large. The gradient length is weighted toward the impurity cores. The correlation of the potential falls to $1/e$ at about 8 nm, where the product is 0.6, still not large. Under a charge the potential is 4.6 times the Fermi energy at $n^*$, beyond the range of linear screening. The estimate also has $k_Fv\tau=3.4$, marginal for Boltzmann transport. Randomly placed charges give a potential with excess kurtosis of about 5, far from Gaussian. When local conductivities proportional to $U^2$ from such placements were assigned independently to the bonds of a $110\times110$ square resistor network, its conductivity was 0.14 of their mean. This would turn $6.9\,e^2/h$ into about $1\,e^2/h$, but the factor belongs to independent cells and is not the value of the local model. With the true spatial correlation, finer cells resolve the lines of zero conductivity and the result keeps falling. The network also ignores waves extending over many cells. It is my conjecture that such waves even out the current and bring the true value closer to the bound.

**Temperature.** At 300 K a clean neutral sheet holds $(\pi/6)(k_BT/\hbar v)^2=6.7\times10^{10}$ cm$^{-2}$ thermal electrons and as many holes, not negligible beside $n^*$. Long acoustic waves with displacement $\mathbf u$ shift the carrier energy by $D_A\nabla\cdot\mathbf u$, where $D_A$ is the deformation potential. Their elastic energy per area is $\frac12\rho_mv_s^2(\nabla\cdot\mathbf u)^2$, with $\rho_m$ the mass per area and $v_s$ the sound speed, and at this temperature each mode holds $\frac12k_BT$ of it on average. The phonons therefore act as a short-range static potential of strength $W=D_A^2k_BT/(\rho_mv_s^2)$. Replacing $n_{\rm imp}|U_q|^2$ by $W$ in the golden rule, where $\int\frac12\sin^2\theta\,d\theta=\pi/2$, gives $1/\tau=k_FW/(4\hbar^2v)$ and resistivity $(h/e^2)W/(8\hbar^2v^2)$. No screening factor is applied here, so $D_A$ must be read as an effective constant that already includes screening. With rough values $D_A=19$ eV, $\rho_m=7.6\times10^{-7}$ kg/m$^2$ and $v_s=2\times10^4$ m/s this is 30 Ω, against 645 Ω from impurities in the linear law at $10^{12}$ cm$^{-2}$. If the same $D_A$ were screened as in Lemma 2, only about 3 Ω would remain.

**Real devices.** Graphene on SiO$_2$ typically shows mobilities of roughly $10^4$ cm$^2$/Vs and minimum conductivities of a few $e^2/h$, and the example agrees in order of magnitude: it gives $9.7\times10^3$ cm$^2$/Vs and $6.9\,e^2/h$ in the linear law, or $1.5\times10^4$ cm$^2$/Vs and $8.3\,e^2/h$ when $d=1$ nm is kept in transport. Such rough agreement is weak evidence for the model, because $n_{\rm imp}$ and $d$ were chosen here, not measured. Real charges have a spread of distances and may be correlated. For the single distance of 1 nm used here, matching a given mobility at $10^{12}$ cm$^{-2}$ within the Born model requires 1.56 times the impurity density that the linear law would suggest. Near room temperature the polar phonons of the oxide, left out here, add further scattering.

Numerical values quoted here were computed with a short program.
